# Counting independent training labels from one trimethylaluminium geometry: a numerical check

```python
"""Independent training labels from one geometry of Al(CH3)3.

Result under test: an isolated, generic 13-atom molecule supplies
3*13 - 6 = 33 linearly independent force components and one energy.
R: positions; F = -dE/dR: forces; rigid rows: translations and rotations.
Trial potentials are sums of sine functions of interatomic distance, with one
function for each pair of elements, so they are invariant under translation,
rotation and exchange of like atoms. Their forces are obtained from the
energy by complex-step differentiation, without imposing any constraint.
Electronic-structure work uses atomic units; printed forces use eV/angstrom.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
                 "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]
FORCE = HARTREE / BOHR
rng = np.random.default_rng(7)


def build_tma():
    """C3h-symmetric starting geometry in angstrom."""
    al_c, c_h, angle = 1.96, 1.10, np.deg2rad(111.0)
    symbols, positions = ["Al"], [np.zeros(3)]
    z = np.array([0.0, 0.0, 1.0])
    for phi in np.deg2rad([0.0, 120.0, 240.0]):
        u = np.array([np.cos(phi), np.sin(phi), 0.0])
        t = np.cross(z, u)
        carbon = al_c * u
        symbols.append("C")
        positions.append(carbon)
        for psi in np.deg2rad([0.0, 120.0, 240.0]):
            side = np.cos(psi) * t + np.sin(psi) * z
            direction = -np.cos(angle) * u + np.sin(angle) * side
            symbols.append("H")
            positions.append(carbon + c_h * direction)
    return symbols, np.array(positions)


def rigid_rows(R):
    rows = np.zeros((6, len(R), 3))
    for a, axis in enumerate(np.eye(3)):
        rows[a, :, a] = 1.0
        rows[3 + a] = np.cross(axis, R - R[0])
    return rows.reshape(6, -1)


N_TRIAL = 200
wave_numbers = rng.uniform(0.5, 20.0, (N_TRIAL, 9))
phases = rng.uniform(0.0, 2 * np.pi, (N_TRIAL, 9))


def trial_labels(symbols, R):
    """Energies and forces of all trial potentials at geometry R."""
    code = np.array([{"Al": 0, "C": 1, "H": 2}[s] for s in symbols])
    i, j = np.triu_indices(len(R), 1)
    kind = 3 * np.minimum(code[i], code[j]) + np.maximum(code[i], code[j])
    k, p = wave_numbers[:, kind], phases[:, kind]

    def energy(X):
        distance = np.sqrt(((X[i] - X[j]) ** 2).sum(axis=1))
        return np.sin(k * distance + p).sum(axis=1)

    forces = np.empty((N_TRIAL, R.size))
    step = 1e-30
    for c in range(R.size):
        X = R.astype(complex).ravel()
        X[c] += 1j * step
        forces[:, c] = -energy(X.reshape(-1, 3)).imag / step
    return energy(R), forces


def numerical_rank(matrix):
    s = np.linalg.svd(matrix, compute_uv=False)
    return int((s > 1e-9 * s[0]).sum())


symbols, R_sym = build_tma()
n_atoms = len(symbols)
displacement = 0.05
R = R_sym + displacement * rng.normal(size=R_sym.shape)
n_force = R.size

# Independence of the six rigid-motion constraints; on a line only five are
# independent, but axial symmetry also makes all transverse forces vanish
constraints = rigid_rows(R)
n_constraints = numerical_rank(constraints)
line = np.outer(np.arange(n_atoms), [1.0, 2.0, 3.0])
n_line = numerical_rank(rigid_rows(line))
assert n_constraints == 6 and n_line == 5

# Dimension of the labels from invariant potentials
trial_E, trial_F = trial_labels(symbols, R)
rank_F = numerical_rank(trial_F)
rank_EF = numerical_rank(np.column_stack([trial_E, trial_F]))
singular = np.linalg.svd(trial_F, compute_uv=False)
assert rank_F == n_force - n_constraints == 33
assert rank_EF == 34

# Symmetric geometry: trial potentials against group projection
sym_E, sym_F = trial_labels(symbols, R_sym)
rank_sym = numerical_rank(sym_F)
rank_sym_EF = numerical_rank(np.column_stack([sym_E, sym_F]))
projector = np.zeros((n_force, n_force))
for turn in (0.0, 120.0, 240.0):
    for mirror in (1.0, -1.0):
        op = Rotation.from_euler("z", turn, degrees=True).as_matrix()
        op = op @ np.diag([1.0, 1.0, mirror])
        for a in range(n_atoms):
            gaps = np.linalg.norm(R_sym - op @ R_sym[a], axis=1)
            b = int(np.argmin(gaps))
            assert gaps[b] < 1e-10 and symbols[a] == symbols[b]
            projector[3*b:3*b+3, 3*a:3*a+3] += op / 6
Q_sym = np.linalg.qr(rigid_rows(R_sym).T)[0]
group_count = np.trace(projector @ (np.eye(n_force) - Q_sym @ Q_sym.T))
assert abs(group_count - rank_sym) < 1e-9
assert rank_sym_EF == rank_sym + 1

# An interacting second molecule removes the constraints on the first alone
# (the trial functions do not decay, so the effect of distance is not tested)
R_second = R_sym + np.array([0.4, 0.3, 4.5])
R_second += displacement * rng.normal(size=R.shape)
pair_F = trial_labels(symbols * 2, np.vstack([R, R_second]))[1]
rank_pair = numerical_rank(pair_F)
rank_member = numerical_rank(pair_F[:, :n_force])
assert rank_pair == 2 * n_force - 6
assert rank_member == n_force


def make_molecule(X):
    return gto.M(atom=list(zip(symbols, X)), unit="Bohr",
                 basis="sto-3g", verbose=0, max_memory=1500)


def run_hf(X, field=None, dm=None):
    """Hartree-Fock energy, including the nuclei in a uniform field."""
    mol = make_molecule(X)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 100
    shift = 0.0
    if field is not None:
        h = mf.get_hcore() + np.einsum("x,xij->ij", field,
                                       mol.intor("int1e_r"))
        mf.get_hcore = lambda *args: h
        shift = -np.dot(mol.atom_charges(), X @ field)
    energy = mf.kernel(dm0=dm) + shift
    assert mf.converged
    return energy, mf


X = R / BOHR
E_hf, mf = run_hf(X)
dm = mf.make_rdm1()
F_au = -mf.nuc_grad_method().kernel()
F = F_au * FORCE
net = np.linalg.norm(F.sum(axis=0))
torque = np.linalg.norm(np.cross(R - R[0], F).sum(axis=0))
assert net < 1e-4 and torque < 3e-4

# Analytic force against energy differences along a random direction
direction = rng.normal(size=X.shape)
direction /= np.linalg.norm(direction)
h = 0.005
E_plus = run_hf(X + h * direction, dm=dm)[0]
E_minus = run_hf(X - h * direction, dm=dm)[0]
F_difference = -(E_plus - E_minus) / (2 * h) * FORCE
F_direction = np.sum(F * direction)
assert abs(F_difference - F_direction) < 2e-3

# Recover six omitted forces from the remaining 33
omitted = np.array([0, 1, 2, 4, 5, 17])
kept = np.setdiff1d(np.arange(n_force), omitted)
block = constraints[:, omitted]
s, t = R[1] - R[0], R[5] - R[0]
det_formula = s[0] * (s[0] * t[1] - s[1] * t[0])
assert abs(np.linalg.det(block) - det_formula) < 1e-10
recovered = np.linalg.solve(block, -constraints[:, kept] @ F.ravel()[kept])
recovery_error = np.max(np.abs(recovered - F.ravel()[omitted]))
assert recovery_error < 1e-3

# A uniform field exerts a torque but no net force on a neutral molecule
dipole = mf.dip_moment(unit="AU", verbose=0)
axis = np.cross(dipole, [0.3, -0.5, 0.8])
axis /= np.linalg.norm(axis)
field_direction = np.cross(axis, dipole)
field_direction /= np.linalg.norm(field_direction)
field_MV_cm = 1.0
field = field_direction * field_MV_cm * 1e8 / FIELD_AU
E_field, mf_field = run_hf(X, field, dm)
dipole_field = mf_field.dip_moment(unit="AU", verbose=0)
torque_formula = np.dot(axis, np.cross(dipole_field, field)) * HARTREE
angle = 0.05
rotated_E = []
for sign in (1, -1):
    turn = Rotation.from_rotvec(sign * angle * axis).as_matrix()
    rotated_E.append(run_hf(X @ turn.T, field)[0])
torque_difference = -(rotated_E[0] - rotated_E[1]) / (2*angle) * HARTREE
assert abs(torque_difference / torque_formula - 1) < 0.01
E_shifted = run_hf(X + 2 * field_direction, field, dm)[0]
assert abs(E_shifted - E_field) < 1e-8

# Largest dipolar torque from one neighbour at the mean gas spacing
pressure_torr, temperature = 1.0, 400.0
spacing = (const.k * temperature / (pressure_torr * const.torr)) ** (1/3)
spacing_au = spacing * 1e10 / BOHR
gas_torque = 2 * np.dot(dipole, dipole) / spacing_au**3 * HARTREE

# Density-functional integration grids and the force change from HF to PBE
Q = np.linalg.qr(constraints.T)[0]
grids = {"coarse": (15, 50), "finer": (30, 110)}
grid_results = {}
for name, shape in grids.items():
    ks = dft.RKS(make_molecule(X))
    ks.xc = "pbe"
    ks.grids.atom_grid = {element: shape for element in ("Al", "C", "H")}
    ks.grids.prune = None
    ks.conv_tol, ks.max_cycle = 1e-8, 50
    ks.kernel(dm0=dm)
    assert ks.converged
    F_ks = -ks.nuc_grad_method().kernel() * FORCE
    ks_net = np.linalg.norm(F_ks.sum(axis=0))
    ks_torque = np.linalg.norm(np.cross(R - R[0], F_ks).sum(axis=0))
    unfit = np.linalg.norm(Q.T @ F_ks.ravel())
    grid_results[name] = (F_ks, ks_net, ks_torque, unfit)
assert grid_results["finer"][3] < grid_results["coarse"][3]

# Best fit by the trial potentials leaves precisely the rigid component
U = np.linalg.svd(trial_F.T, full_matrices=False)[0][:, :rank_F]
raw = grid_results["coarse"][0].ravel()
fit_residual = np.linalg.norm(raw - U @ (U.T @ raw))
assert abs(fit_residual - grid_results["coarse"][3]) < 1e-6
method_change = np.sqrt(np.mean((grid_results["finer"][0] - F) ** 2))

print("atoms:", n_atoms, " force components:", n_force)
print("independent rigid-motion constraints:", n_constraints, " collinear:", n_line)
print("trial potentials:", N_TRIAL)
print("rank, forces only:", rank_F, " with energy:", rank_EF)
print(f"singular value 33 / largest: {singular[32]/singular[0]:.2e}")
print(f"singular value 34 / largest: {singular[33]/singular[0]:.2e}")
print("C3h rank, forces:", rank_sym, " with energy:", rank_sym_EF)
print(f"C3h force count from group projection: {group_count:.6f}")
print("close pair rank, all:", rank_pair, " one member:", rank_member)
print(f"random displacement per coordinate: {displacement:.2f} angstrom")
print(f"HF/STO-3G energy: {E_hf*HARTREE:.4f} eV = {E_hf:.6f} hartree")
print("atom | x y z (angstrom) | Fx Fy Fz (eV/angstrom)")
for number, (symbol, r, f) in enumerate(zip(symbols, R, F), 1):
    print(f"{number:2d} {symbol:2s} " + " ".join(f"{v:8.4f}" for v in r)
          + " | " + " ".join(f"{v:8.4f}" for v in f))
print(f"HF net force: {net:.2e} eV/angstrom")
print(f"HF net torque about Al: {torque:.2e} eV")
print(f"directional force, analytic: {F_direction:.5f} eV/angstrom")
print(f"directional force, differences: {F_difference:.5f} eV/angstrom")
print(f"elimination determinant: {det_formula:.4f} angstrom^3")
names = ["Al x", "Al y", "Al z", "C(2) y", "C(2) z", "C(6) z"]
for name, value, index in zip(names, recovered, omitted):
    print(f"recovered {name}: {value:.4f}; direct: "
          f"{F.ravel()[index]:.4f} eV/angstrom")
print(f"largest recovery error: {recovery_error:.2e} eV/angstrom")
print(f"HF dipole: {np.linalg.norm(dipole)*BOHR:.4f} e angstrom")
print(f"field: {field_MV_cm:.1f} MV/cm")
print(f"field torque, mu x E: {torque_formula:.4e} eV")
print(f"field torque, energy differences: {torque_difference:.4e} eV")
print(f"gas: {pressure_torr:.1f} Torr, {temperature:.0f} K; "
      f"mean spacing: {spacing*1e9:.1f} nm")
print(f"largest neighbour dipole torque: {gas_torque:.2e} eV")
for name, (_, ks_net, ks_torque, unfit) in grid_results.items():
    radial, angular = grids[name]
    print(f"PBE {name} grid ({radial} x {angular} points per atom): "
          f"net force {ks_net:.2e} eV/angstrom, torque {ks_torque:.2e} eV")
    print(f"PBE {name} grid: rigid force norm {unfit:.2e} eV/angstrom")
print(f"fit residual, PBE coarse grid: {fit_residual:.2e} eV/angstrom")
print(f"rms force change, HF to PBE: {method_change:.4f} eV/angstrom")
print("tests ok")
```

Output:

```
atoms: 13  force components: 39
independent rigid-motion constraints: 6  collinear: 5
trial potentials: 200
rank, forces only: 33  with energy: 34
singular value 33 / largest: 1.70e-03
singular value 34 / largest: 1.01e-16
C3h rank, forces: 6  with energy: 7
C3h force count from group projection: 6.000000
close pair rank, all: 72  one member: 39
random displacement per coordinate: 0.05 angstrom
HF/STO-3G energy: -9701.0768 eV = -356.507998 hartree
atom | x y z (angstrom) | Fx Fy Fz (eV/angstrom)
 1 Al   0.0026   0.0234  -0.0073 |  -0.8492  -2.2082   0.2318
 2 C    1.9013  -0.0016   0.0203 |   1.1449   0.8541   2.2262
 3 H    2.3031   1.0440   0.0622 |  -0.3240  -1.5945  -0.0858
 4 H    2.4077  -0.5926   0.8406 |  -1.2561   1.2069  -1.0644
 5 H    2.2735  -0.4599  -0.8588 |   0.4156  -0.2248  -1.2759
 6 C   -0.9448   1.6535  -0.0583 |  -2.5456   0.0599   6.1791
 7 H   -2.0626   1.5304  -0.0427 |   1.6867  -0.1887   0.1380
 8 H   -0.7253   2.3278   0.9008 |  -0.4107  -2.0120  -3.3669
 9 H   -0.7844   2.1899  -0.9023 |   1.1619   2.3937  -2.9992
10 C   -0.9718  -1.7104  -0.0214 |  -1.8872   3.0965  -1.2006
11 H   -0.3223  -2.5165  -0.0026 |   1.6661  -1.9224  -0.0721
12 H   -1.6156  -1.8306   0.8583 |   0.1122   0.2341  -0.6159
13 H   -1.6136  -1.8323  -0.9523 |   1.0854   0.3054   1.9058
HF net force: 1.07e-12 eV/angstrom
HF net torque about Al: 1.20e-06 eV
directional force, analytic: 0.02248 eV/angstrom
directional force, differences: 0.02248 eV/angstrom
elimination determinant: 5.8316 angstrom^3
recovered Al x: -0.8492; direct: -0.8492 eV/angstrom
recovered Al y: -2.2082; direct: -2.2082 eV/angstrom
recovered Al z: 0.2318; direct: 0.2318 eV/angstrom
recovered C(2) y: 0.8541; direct: 0.8541 eV/angstrom
recovered C(2) z: 2.2262; direct: 2.2262 eV/angstrom
recovered C(6) z: 6.1791; direct: 6.1791 eV/angstrom
largest recovery error: 1.21e-06 eV/angstrom
HF dipole: 0.0609 e angstrom
field: 1.0 MV/cm
field torque, mu x E: 6.1195e-04 eV
field torque, energy differences: 6.1170e-04 eV
gas: 1.0 Torr, 400 K; mean spacing: 34.6 nm
largest neighbour dipole torque: 2.58e-09 eV
PBE coarse grid (15 x 50 points per atom): net force 5.32e-01 eV/angstrom, torque 4.13e-01 eV
PBE coarse grid: rigid force norm 1.62e-01 eV/angstrom
PBE finer grid (30 x 110 points per atom): net force 1.06e-02 eV/angstrom, torque 3.87e-02 eV
PBE finer grid: rigid force norm 5.72e-03 eV/angstrom
fit residual, PBE coarse grid: 1.62e-01 eV/angstrom
rms force change, HF to PBE: 0.4724 eV/angstrom
tests ok
```
